# Why strain relaxation can make a continuous ferroelectric transition first order: test program

```python
"""Electrostriction and the order of a ferroelectric transition.

Result under test: eliminating strain at zero stress lowers the quartic
coefficient along a cubic axis from b to
    b_free = b - 2*[gh^2/(3*Ch) + 2*gt^2/(3*Ct)],
so a transition continuous at fixed strain can be first order at zero stress.
Energy per cell: a*u^2/2 + b*sum(ui^4)/4 + bp*sum(ui^2*uj^2)/2 + c*u^6/6
                 + elastic energy - electrostrictive coupling.
u: polar displacement (angstrom); eta: strain, with engineering shears;
C11, C12, C44: elastic constants times cell volume (eV);
g11, g12, g44: coupling constants (eV/angstrom^2);
gh=g11+2*g12, gt=g11-g12, Ch=C11+2*C12, Ct=C11-C12.
The round inputs lie in the rough regime of barium titanate.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize

C11, C12, C44 = 70.0, 32.0, 45.0
g11, g12, g44 = 30.0, -7.0, 16.0
b, bp, c = 37.0, -6.0, 1600.0
slope, T0 = 0.0017, 380.0          # eV/(angstrom^2 K), K
edge, charge = 4.0, 10.0           # angstrom, elementary charges
volume = edge**3
to_uC = charge / volume * const.e * 1e20 * 100  # uC/cm2 per angstrom
ZERO = [0.0] * 6
ALL = [0, 1, 2, 3, 4, 5]
FILM = [2, 3, 4]                   # strains free in a film held in its plane


def energy(u, eta, a=0.0, scale=1.0, stress=0.0):
    """Energy per cell; stress is isotropic and multiplied by cell volume."""
    x, y, z = [float(v) for v in u]
    e = [float(v) for v in eta]
    q = (x * x, y * y, z * z)
    r = sum(q)
    cross = q[0] * q[1] + q[1] * q[2] + q[0] * q[2]
    landau = (a * r / 2 + b * sum(v * v for v in q) / 4
              + bp * cross / 2 + c * r**3 / 6)
    elastic = (C11 * (e[0]**2 + e[1]**2 + e[2]**2) / 2
               + C12 * (e[0] * e[1] + e[1] * e[2] + e[0] * e[2])
               + C44 * (e[3]**2 + e[4]**2 + e[5]**2) / 2)
    coupling = sum(e[i] * (g11 * q[i] + g12 * (r - q[i])) for i in range(3))
    coupling += g44 * (e[3] * y * z + e[4] * x * z + e[5] * x * y)
    return landau + elastic - scale * coupling - stress * sum(e[:3])


# Elastic Hessian from energy differences (exact for a quadratic energy).
unit = np.eye(6)
hessian = np.array([[energy(ZERO[:3], unit[i] + unit[j])
                     - energy(ZERO[:3], unit[i]) - energy(ZERO[:3], unit[j])
                     for j in range(6)] for i in range(6)])
assert np.linalg.eigvalsh(hessian).min() > 0


def relaxed_energy(u, free, **options):
    """Minimize over the listed strains; all other strains stay zero."""
    eta = np.zeros(6)
    if free:
        h = 0.01
        force = [-(energy(u, h * unit[i], **options)
                   - energy(u, -h * unit[i], **options)) / (2 * h)
                 for i in free]
        eta[free] = np.linalg.solve(hessian[np.ix_(free, free)], force)
    return energy(u, eta, **options)


def coefficients(direction, free, **options):
    """Extract quadratic, quartic and sextic coefficients from energies."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    sizes = np.array([0.1, 0.2, 0.3])
    base = relaxed_energy(0 * n, free, **options)
    values = [relaxed_energy(s * n, free, **options) - base for s in sizes]
    matrix = np.column_stack([sizes**2 / 2, sizes**4 / 4, sizes**6 / 6])
    return np.linalg.solve(matrix, values)


def lowest_quartic(free, **options):
    """Lowest quartic coefficient on a grid of directions."""
    lowest = np.inf
    for theta in np.radians(np.arange(0, 91, 3)):
        for phi in np.radians(np.arange(0, 46, 5)):
            n = [np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi),
                 np.cos(theta)]
            lowest = min(lowest, coefficients(n, free, **options)[1])
    return lowest


# Derived coefficients against numerical elimination of strain.
gh, gt = g11 + 2 * g12, g11 - g12
Ch, Ct = C11 + 2 * C12, C11 - C12
volume_part = 2 * gh**2 / (3 * Ch)
tetragonal_part = 4 * gt**2 / (3 * Ct)
b_free = b - volume_part - tetragonal_part
bp_free = bp - volume_part + tetragonal_part / 2 - g44**2 / C44
b111 = bp + (b - bp) / 3
b111_free = bp_free + (b_free - bp_free) / 3
for direction in ([0, 0, 1], [1, 1, 0], [1, 1, 1], [1, 2, 3]):
    n = np.array(direction) / np.linalg.norm(direction)
    s4 = np.sum(n**4)
    clamped_fit = coefficients(n, [])
    free_fit = coefficients(n, ALL)
    assert abs(clamped_fit[1] - bp - (b - bp) * s4) < 1e-6
    assert abs(free_fit[1] - bp_free - (b_free - bp_free) * s4) < 1e-6
    assert abs(free_fit[2] - c) < 1e-4
    assert free_fit[1] < clamped_fit[1]
low_clamped = lowest_quartic([])
low_free = lowest_quartic(ALL)
assert low_clamped > 0 and low_clamped >= b111 - 1e-6
assert low_free < 0 and abs(low_free - b_free) < 1e-6
assert abs(coefficients([0, 0, 1], ALL, scale=-1.0)[1] - b_free) < 1e-6

# Coupling strength at which the order changes.
critical_scale = np.sqrt(b / (b - b_free))
assert lowest_quartic(ALL, scale=0.97 * critical_scale) > 0
assert lowest_quartic(ALL, scale=1.03 * critical_scale) < 0

# Film held in its plane at zero misfit.
b_film = b - 2 * g11**2 / C11
assert abs(coefficients([0, 0, 1], FILM)[1] - b_film) < 1e-6
low_film = lowest_quartic(FILM)
assert low_film > 0

# With linear elasticity and pressure work taken linear in the strain,
# constant pressure changes the quadratic coefficient only.
stress_GPa = -1e9 * volume * 1e-30 / const.e
pressure_fit = coefficients([0, 0, 1], ALL, stress=stress_GPa)
pressure_shift = -2 * gh * stress_GPa / Ch
assert abs(pressure_fit[0] - pressure_shift) < 1e-6
assert abs(pressure_fit[1] - b_free) < 1e-5


# Continuous onset at fixed strain: minimize over all three components.
def clamped_size(kelvin_below):
    a = -slope * kelvin_below
    root = np.sqrt(-a)
    runs = [minimize(lambda v: energy(root * v, ZERO, a) / a**2, start,
                     method="BFGS", jac="3-point")
            for start in ([0.3, 0.25, 0.2], [0.05, 0.02, 0.3])]
    best = min(runs, key=lambda run: run.fun)
    return root * np.linalg.norm(best.x)


u_1K, u_001K = clamped_size(1.0), clamped_size(0.01)
assert abs(u_001K**2 / (slope * 0.01) * b111 - 1) < 0.005
assert u_001K < 0.12 * u_1K


# Zero-stress transition: minimize over displacement and all six strains.
def polar_state(a):
    start = np.array([0.2, 0.1, 7.8, -1.5, -1.5, 4.0, 0.0, 0.0, 0.0])
    run = minimize(lambda x: 1e5 * energy(x[:3] * 0.01, x[3:] * 0.001, a),
                   start, method="BFGS", jac="3-point",
                   options={"gtol": 1e-5})
    return run.fun / 1e5, run.x[:3] * 0.01, run.x[3:] * 0.001


a_direct = brentq(lambda a: polar_state(a)[0], 0.012, 0.020, xtol=1e-9)
_, u_direct, eta_direct = polar_state(a_direct)
a_jump = 3 * b_free**2 / (16 * c)
u_jump = np.sqrt(-3 * b_free / (4 * c))
eta_axis = (gh / (3 * Ch) + 2 * gt / (3 * Ct)) * u_jump**2
eta_side = (gh / (3 * Ch) - gt / (3 * Ct)) * u_jump**2
assert abs(a_direct / a_jump - 1) < 1e-3
assert abs(u_direct[2] / u_jump - 1) < 1e-3
assert np.max(np.abs(u_direct[:2])) < 1e-4
assert np.allclose(eta_direct[:3], [eta_side, eta_side, eta_axis], atol=1e-5)
T_jump = T0 + a_jump / slope

# Latent heat from the slope of the minimized energy.
da = 1e-4
energy_slope = (polar_state(a_direct + da)[0]
                - polar_state(a_direct - da)[0]) / (2 * da)
latent = T_jump * slope * u_jump**2 / 2
assert abs(T_jump * slope * energy_slope / latent - 1) < 2e-3

# Energy balance at the transition.
u_vec = [0.0, 0.0, u_jump]
eta_vec = [eta_side, eta_side, eta_axis, 0.0, 0.0, 0.0]
clamped_energy = energy(u_vec, ZERO, a_jump)
elastic_cost = energy(ZERO[:3], eta_vec)
total_energy = energy(u_vec, eta_vec, a_jump)
coupling_gain = total_energy - clamped_energy - elastic_cost
assert abs(coupling_gain + 2 * elastic_cost) < 1e-10
assert abs(total_energy) < 1e-10

# Feedback: curvature at u=0 with the transition strain frozen in.
h = 1e-3
curvature = (energy([0, 0, h], eta_vec) + energy([0, 0, -h], eta_vec)
             - 2 * energy(ZERO[:3], eta_vec)) / h**2
feedback = (b - b_free) * u_jump**2
assert abs(-curvature / feedback - 1) < 1e-3

# Metastability limit and barrier from the sampled relaxed curve.
grid = np.linspace(0, 0.12, 601)
curve = np.array([relaxed_energy([0, 0, u], ALL) for u in grid])


def has_polar_minimum(a):
    f = curve + a * grid**2 / 2
    return bool(np.any((f[1:-1] < f[:-2]) & (f[1:-1] < f[2:])))


a_limit = b_free**2 / (4 * c)
assert has_polar_minimum(0.99 * a_limit)
assert not has_polar_minimum(1.01 * a_limit)
barrier = 2 * c * u_jump**6 / 81
inside = grid < u_jump
barrier_direct = np.max((curve + a_jump * grid**2 / 2)[inside])
assert abs(barrier_direct / barrier - 1) < 1e-3


# Ideal equal mixture of three variants with zero average strain.
def mixture_energy(x, size=0.1):
    first, second = x[:3] * 0.001, x[3:] * 0.001
    strains = [first, second, -first - second]
    return 1e5 * sum(energy(size * unit[k][:3], list(strains[k]) + [0.0] * 3)
                     for k in range(3)) / 3


mixture = minimize(mixture_energy, np.zeros(6), method="BFGS", jac="3-point")
b_mix_direct = 4 * (mixture.fun / 1e5 - c * 0.1**6 / 6) / 0.1**4
b_mix = b - tetragonal_part
assert abs(b_mix_direct - b_mix) < 1e-3

# Sizes of neglected effects, from rough assumed inputs.
b_drift = 0.3                      # eV/(angstrom^4 K), counted from T0
t_drift = brentq(lambda t: slope * t
                 - 3 * (b_free + b_drift * t)**2 / (16 * c), 0, 20)
u_drift = np.sqrt(-3 * (b_free + b_drift * t_drift) / (4 * c))
third_ratio = -10.0                # third-order constant C111 divided by C11
c_shift = third_ratio * C11 * (eta_axis**3 + 2 * eta_side**3) / u_jump**6
expansion = 1e-5                   # linear thermal expansion, 1/K
slope_change = 2 * gh * expansion / slope
kT = const.k * T_jump / const.e
cells = kT / barrier

print(f"C11, C12, C44 per cell: {C11:.0f}, {C12:.0f}, {C44:.0f} eV")
print(f"g11, g12, g44: {g11:.0f}, {g12:.0f}, {g44:.0f} eV/A^2")
print(f"clamped b, cross bp: {b:.0f}, {bp:.0f} eV/A^4")
print(f"sextic c: {c:.0f} eV/A^6")
print(f"slope of a: {slope:.4f} eV/(A^2 K); T0: {T0:.0f} K")
print(f"cell edge: {edge:.1f} A; effective charge: {charge:.0f} e")
print(f"gh, gt: {gh:.0f}, {gt:.0f} eV/A^2")
print(f"Ch, Ct: {Ch:.0f}, {Ct:.0f} eV")
print(f"volume part of lowering: {volume_part:.2f} eV/A^4")
print(f"tetragonal part of lowering: {tetragonal_part:.2f} eV/A^4")
print(f"zero-stress b along [001]: {b_free:.2f} eV/A^4")
print(f"zero-stress cross coefficient: {bp_free:.2f} eV/A^4")
print(f"[111] quartic, clamped: {b111:.2f} eV/A^4")
print(f"[111] quartic, zero stress: {b111_free:.2f} eV/A^4")
print(f"coupling scale where order changes: {critical_scale:.3f} (no unit)")
print(f"film quartic along normal: {b_film:.2f} eV/A^4")
print(f"film lowest quartic on direction grid: {low_film:.2f} eV/A^4")
print(f"clamped P, 1 K below T0: {u_1K * to_uC:.2f} uC/cm2")
print(f"clamped P, 0.01 K below T0: {u_001K * to_uC:.3f} uC/cm2")
print(f"a at transition, formula: {a_jump:.5f} eV/A^2")
print(f"a at transition, nine-variable search: {a_direct:.5f} eV/A^2")
print(f"transition temperature: {T_jump:.1f} K")
print(f"transition above T0: {T_jump - T0:.2f} K")
print(f"polar state survives above T0 by: {a_limit / slope:.2f} K")
print(f"displacement jump: {u_jump:.4f} A")
print(f"polarization jump: {u_jump * to_uC:.1f} uC/cm2")
print(f"strain along axis: {100 * eta_axis:.3f} percent")
print(f"strain across axis: {100 * eta_side:.3f} percent")
print(f"clamped energy at jump: {clamped_energy:.3e} eV/cell")
print(f"elastic cost at jump: {elastic_cost:.3e} eV/cell")
print(f"coupling energy at jump: {coupling_gain:.3e} eV/cell")
print(f"lowering of a by frozen strain: {feedback:.4f} eV/A^2")
print(f"same feedback as temperature: {feedback / slope:.0f} K")
print(f"latent heat: {latent:.5f} eV/cell")
print(f"latent heat, converted: {latent * const.e * const.N_A:.0f} J/mol")
print(f"T0 shift at 1 GPa pressure: {-pressure_shift / slope:.1f} K")
print(f"domain-mixture quartic: {b_mix:.2f} eV/A^4")
print(f"assumed drift of b: {b_drift:.1f} eV/(A^4 K)")
print(f"with drift, transition above T0: {t_drift:.2f} K")
print(f"with drift, polarization jump: {u_drift * to_uC:.1f} uC/cm2")
print(f"assumed C111/C11: {third_ratio:.0f} (no unit)")
print(f"third-order elastic change of c: {100 * c_shift / c:.1f} percent")
print(f"assumed thermal expansion: {expansion:.1e} 1/K")
print(f"clamping change of slope of a: {100 * slope_change:.1f} percent")
print(f"barrier at transition: {barrier:.2e} eV/cell")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"cells with joint barrier kT: {cells:.0f} cells")
print(f"edge of that region: {edge * cells**(1 / 3):.0f} A")
print("finished without a failed check")
```

Output:

```
C11, C12, C44 per cell: 70, 32, 45 eV
g11, g12, g44: 30, -7, 16 eV/A^2
clamped b, cross bp: 37, -6 eV/A^4
sextic c: 1600 eV/A^6
slope of a: 0.0017 eV/(A^2 K); T0: 380 K
cell edge: 4.0 A; effective charge: 10 e
gh, gt: 16, 37 eV/A^2
Ch, Ct: 134, 38 eV
volume part of lowering: 1.27 eV/A^4
tetragonal part of lowering: 48.04 eV/A^4
zero-stress b along [001]: -12.31 eV/A^4
zero-stress cross coefficient: 11.06 eV/A^4
[111] quartic, clamped: 8.33 eV/A^4
[111] quartic, zero stress: 3.27 eV/A^4
coupling scale where order changes: 0.866 (no unit)
film quartic along normal: 11.29 eV/A^4
film lowest quartic on direction grid: 3.46 eV/A^4
clamped P, 1 K below T0: 3.51 uC/cm2
clamped P, 0.01 K below T0: 0.357 uC/cm2
a at transition, formula: 0.01775 eV/A^2
a at transition, nine-variable search: 0.01775 eV/A^2
transition temperature: 390.4 K
transition above T0: 10.44 K
polar state survives above T0 by: 13.93 K
displacement jump: 0.0760 A
polarization jump: 19.0 uC/cm2
strain along axis: 0.397 percent
strain across axis: -0.164 percent
clamped energy at jump: 4.104e-04 eV/cell
elastic cost at jump: 4.104e-04 eV/cell
coupling energy at jump: -8.207e-04 eV/cell
lowering of a by frozen strain: 0.2845 eV/A^2
same feedback as temperature: 167 K
latent heat: 0.00191 eV/cell
latent heat, converted: 185 J/mol
T0 shift at 1 GPa pressure: -56.1 K
domain-mixture quartic: -11.04 eV/A^4
assumed drift of b: 0.3 eV/(A^4 K)
with drift, transition above T0: 7.13 K
with drift, polarization jump: 17.3 uC/cm2
assumed C111/C11: -10 (no unit)
third-order elastic change of c: -12.3 percent
assumed thermal expansion: 1.0e-05 1/K
clamping change of slope of a: 18.8 percent
barrier at transition: 7.59e-06 eV/cell
thermal energy kT: 0.0336 eV
cells with joint barrier kT: 4434 cells
edge of that region: 66 A
finished without a failed check
```
